# Why Sodium's Valence Oscillator Strengths Sum to More Than One: a program that tests the result

```python
"""Oscillator strengths of the sodium 3s electron in a local potential.
Result under test: the sum over ALL p orbitals is 1, but the step 3s -> 2p is
negative (-delta) and Pauli-blocked, so the allowed strengths sum to 1 + delta.
The core then sums to 10 - delta and the atom to 11. Control: Be 2s (no p core).
Without core orbitals, smooth potentials v_s, v_p give the sum
1 + (2/3) integral r^2 (v_p - v_s) u_s^2 dr.
Hartree atomic units; u = r R(r) are radial functions; E are orbital energies.
Spin-restricted LDA (Slater exchange, VWN correlation), B-splines in a hard box.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf.dft import libxc

# ---------- radial basis and quadrature ----------
box, intervals, degree = 50.0, 80, 7
x = np.linspace(0.0, 1.0, intervals + 1)
breaks = box * np.expm1(6.5 * x) / np.expm1(6.5)
knots = np.r_[[0.0] * degree, breaks, [breaks[-1]] * degree]
n_splines = len(knots) - degree - 1
splines = BSpline(knots, np.eye(n_splines), degree)
gx, gw = np.polynomial.legendre.leggauss(12)
half = 0.5 * np.diff(breaks)
mid = 0.5 * (breaks[1:] + breaks[:-1])
r = (mid[:, None] + half[:, None] * gx).ravel()
w = (half[:, None] * gw).ravel()
B = splines(r)[:, 1:-1]            # functions vanishing at both ends
dB = splines(r, nu=1)[:, 1:-1]
overlap = B.T @ (w[:, None] * B)
stiffness = dB.T @ (w[:, None] * dB)


def solve_channel(l, potential):
    """Energies and spline coefficients of all radial states with given l."""
    v = potential + 0.5 * l * (l + 1) / r**2
    h = 0.5 * stiffness + B.T @ ((w * v)[:, None] * B)
    return eigh(0.5 * (h + h.T), overlap)


def lda_atom(Z, occupations):
    """Self-consistent potential; occupations[l] lists electrons per shell."""
    n_el = sum(sum(shells) for shells in occupations.values())
    screening = (n_el - 1) * (1 - np.exp(-2 * r)) / r
    previous = None
    for _ in range(300):
        density = np.zeros_like(r)
        levels = []
        for l, shells in occupations.items():
            E, C = solve_channel(l, -Z / r + screening)
            for k, occ in enumerate(shells):
                density += occ * (B @ C[:, k])**2
                levels.append(E[k])
        levels = np.array(levels)
        if previous is not None and np.max(abs(levels - previous)) < 1e-9:
            return -Z / r + screening
        previous = levels
        c = np.linalg.solve(stiffness, B.T @ (w * density / r))
        hartree = n_el / box + (B @ c) / r
        rho = density / (4 * np.pi * r**2)
        vxc = np.ravel(libxc.eval_xc('lda,vwn', rho, spin=0, deriv=1)[1][0])
        screening = 0.6 * screening + 0.4 * (hartree + vxc)
    raise RuntimeError("self-consistency not reached")


def strengths(E_i, u_i, l_i, E_f, U_f, l_f):
    """Strength per electron from one orbital to each column of U_f."""
    dip = U_f.T @ (w * r * u_i)
    return 2 / 3 * (E_f - E_i) * max(l_i, l_f) / (2 * l_i + 1) * dip**2


# ---------- all-electron sodium ----------
v_na = lda_atom(11, {0: [2, 2, 1], 1: [6]})
Es, Cs = solve_channel(0, v_na)
Ep, Cp = solve_channel(1, v_na)
Ed, Cd = solve_channel(2, v_na)
Us, Up, Ud = B @ Cs, B @ Cp, B @ Cd
E3s, u3s = Es[2], Us[:, 2]
f = strengths(E3s, u3s, 0, Ep, Up, 1)      # f[0]: 2p, f[1]: 3p, ...
delta = -f[0]
full_sum, allowed_sum = f.sum(), f[1:].sum()
dip2p = abs(np.sum(w * r * u3s * Up[:, 0]))
dip3p = abs(np.sum(w * r * u3s * Up[:, 1]))
assert Ep[0] < E3s < Ep[1] and delta > 1e-4
assert abs(full_sum - 1) < 1e-5

# velocity form, using the gradient instead of the position
du3s = dB @ Cs[:, 2]
velocity = np.sum(w * Up[:, 0] * (du3s - u3s / r))
f2p_velocity = 2 / 3 * velocity**2 / (Ep[0] - E3s)
assert abs(f2p_velocity - f[0]) < 1e-5
assert abs(allowed_sum - (1 - f2p_velocity)) < 2e-5

# core electrons, final states limited by the Pauli principle for each spin
core_sum = 0.0
for k in (0, 1):                            # 1s and 2s, two electrons each
    core_sum += 2 * strengths(Es[k], Us[:, k], 0, Ep, Up, 1)[1:].sum()
to_s = strengths(Ep[0], Up[:, 0], 1, Es, Us, 0)
to_d = strengths(Ep[0], Up[:, 0], 1, Ed, Ud, 2)
core_sum += 6 * to_d.sum() + 6 * to_s[3:].sum() + 3 * to_s[2]
assert abs(core_sum - (10 - delta)) < 1e-4
assert abs(core_sum + allowed_sum - 11) < 1e-4

# ---------- control: beryllium, no occupied p shell ----------
v_be = lda_atom(4, {0: [2, 2]})
Es_be, Cs_be = solve_channel(0, v_be)
Ep_be, Cp_be = solve_channel(1, v_be)
f_be = strengths(Es_be[1], B @ Cs_be[:, 1], 0, Ep_be, B @ Cp_be, 1)
assert np.all(Ep_be > Es_be[1])
assert abs(2 * f_be.sum() - 2) < 2e-5

# ---------- smooth sodium without core orbitals ----------
rc = breaks[np.argmin(abs(breaks - 2.8))]
inside = r < rc
ri, wi = r[inside], w[inside]


def smooth_wave(coef, l, E):
    """Norm-conserving nodeless wave r^(l+1) exp(p) and its potential."""
    m = l + 1
    u0, u1, u2, u3 = [splines(rc, nu=k)[1:-1] @ coef for k in range(4)]
    a1, a2, a3 = u1 / u0, u2 / u0, u3 / u0
    target = [np.log(abs(u0) / rc**m), a1 - m / rc,
              a2 - a1**2 + m / rc**2,
              a3 - 3 * a1 * a2 + 2 * a1**3 - 2 * m / rc**3]
    rows = [[Polynomial.basis(2 * j).deriv(k)(rc) if k else rc**(2 * j)
             for j in range(4)] for k in range(4)]
    c = np.linalg.solve(np.array(rows), np.array(target))
    base = Polynomial([c[0], 0, c[1], 0, c[2], 0, c[3]])
    bump = Polynomial([1, 0, -1 / rc**2])**4
    u_ae = B @ coef
    norm = np.sum(wi * u_ae[inside]**2)

    def excess(t):
        return np.log(np.sum(wi * ri**(2 * m)
                             * np.exp(2 * (base + t * bump)(ri))) / norm)

    p = base + brentq(excess, -60, 60, xtol=1e-13) * bump
    u = u_ae.copy()
    u[inside] = np.sign(u0) * ri**m * np.exp(p(ri))
    v = v_na.copy()
    d1, d2 = p.deriv(1)(ri), p.deriv(2)(ri)
    v[inside] = E + 0.5 * (d2 + d1**2 + 2 * m * d1 / ri)
    return u, v


smooth_s, v_s = smooth_wave(Cs[:, 2], 0, E3s)
smooth_p, v_p = smooth_wave(Cp[:, 1], 1, Ep[1])
Ets, Cts = solve_channel(0, v_s)
Etp, Ctp = solve_channel(1, v_p)
ut_s, Ut_p = B @ Cts[:, 0], B @ Ctp
assert abs(Ets[0] - E3s) < 1e-5 and abs(Etp[0] - Ep[1]) < 1e-5
f_smooth = strengths(Ets[0], ut_s, 0, Etp, Ut_p, 1)
nonlocal_term = 2 / 3 * np.sum(w * r**2 * (v_p - v_s) * ut_s**2)
assert abs(f_smooth.sum() - 1 - nonlocal_term) < 1e-4
# the same smooth s potential in both channels is local: the sum returns to 1
E_loc, C_loc = solve_channel(1, v_s)
local_sum = strengths(Ets[0], ut_s, 0, E_loc, B @ C_loc, 1).sum()
assert abs(local_sum - 1) < 1e-4

# ---------- PAW reconstruction with one partial wave per channel ----------
window = np.where(inside, (1 - (r / rc)**2)**2, 0.0)
proj_s = window * smooth_s / np.sum(w * window * smooth_s**2)
proj_p = window * smooth_p / np.sum(w * window * smooth_p**2)
augment = np.sum(w * r * (u3s * Up[:, 1] - smooth_s * smooth_p) * inside)
c_s = np.sum(w * proj_s * ut_s)
c_p = Ut_p.T @ (w * proj_p)
dip_paw = Ut_p.T @ (w * r * ut_s) + c_s * c_p * augment
f_paw = 2 / 3 * (Etp - Ets[0]) * dip_paw**2
assert abs(f_paw[0] - f[1]) < 1e-4

# ---------- printed results ----------
low = (Ep - E3s < 1.0) & (np.arange(len(Ep)) > 0)
print(f"box radius                              {box:.1f} bohr")
print(f"Na 2p energy                            {Ep[0]:.5f} hartree")
print(f"Na 3s energy                            {E3s:.5f} hartree")
print(f"Na 3p energy                            {Ep[1]:.5f} hartree")
print(f"E(2p) - E(3s)                           {Ep[0]-E3s:.5f} hartree")
print(f"E(3p) - E(3s)                           {Ep[1]-E3s:.5f} hartree")
print(f"radial dipole 3s-2p, magnitude          {dip2p:.5f} bohr")
print(f"radial dipole 3s-3p, magnitude          {dip3p:.5f} bohr")
print(f"f(3s->2p), length form                  {f[0]:.6f} (no unit)")
print(f"f(3s->2p), velocity form                {f2p_velocity:.6f} (no unit)")
print(f"f(3s->3p)                               {f[1]:.6f} (no unit)")
print(f"f(3s->all p above 3p)                   {f[2:].sum():.6f} (no unit)")
print(f"sum over all p, blocked 2p included     {full_sum:.6f} (no unit)")
print(f"sum over allowed p, 2p excluded         {allowed_sum:.6f} (no unit)")
print(f"allowed sum, transitions below 1 hartree {f[low].sum():.6f} (no unit)")
print(f"blocked core strength 2p->3s, 3 electrons {3*to_s[2]:.6f} (no unit)")
print(f"core sum, allowed transitions           {core_sum:.6f} (no unit)")
print(f"whole-atom sum                          {core_sum+allowed_sum:.6f} (no unit)")
print(f"Be 2s energy                            {Es_be[1]:.5f} hartree")
print(f"Be lowest p energy                      {Ep_be[0]:.5f} hartree")
print(f"Be sum for two 2s electrons             {2*f_be.sum():.6f} (no unit)")
print(f"sphere radius for smooth waves          {rc:.4f} bohr")
print(f"smooth Na: lowest s energy              {Ets[0]:.5f} hartree")
print(f"smooth Na: lowest p energy              {Etp[0]:.5f} hartree")
print(f"smooth Na: f(3s->3p), no augmentation   {f_smooth[0]:.6f} (no unit)")
print(f"smooth Na: sum, no augmentation         {f_smooth.sum():.6f} (no unit)")
print(f"smooth Na: nonlocal term                {nonlocal_term:.6f} (no unit)")
print(f"smooth Na: sum with v_s in both channels {local_sum:.6f} (no unit)")
print(f"PAW dipole augmentation 3s-3p           {augment:.6f} bohr")
print(f"PAW f(3s->3p)                           {f_paw[0]:.6f} (no unit)")
print(f"PAW sum, one partial wave per channel   {f_paw.sum():.6f} (no unit)")
print("verified")
```

It prints:

```
box radius                              50.0 bohr
Na 2p energy                            -1.06064 hartree
Na 3s energy                            -0.10341 hartree
Na 3p energy                            -0.02851 hartree
E(2p) - E(3s)                           -0.95722 hartree
E(3p) - E(3s)                           0.07491 hartree
radial dipole 3s-2p, magnitude          0.28558 bohr
radial dipole 3s-3p, magnitude          4.37385 bohr
f(3s->2p), length form                  -0.052045 (no unit)
f(3s->2p), velocity form                -0.052045 (no unit)
f(3s->3p)                               0.955360 (no unit)
f(3s->all p above 3p)                   0.096685 (no unit)
sum over all p, blocked 2p included     1.000000 (no unit)
sum over allowed p, 2p excluded         1.052045 (no unit)
allowed sum, transitions below 1 hartree 1.010305 (no unit)
blocked core strength 2p->3s, 3 electrons 0.052045 (no unit)
core sum, allowed transitions           9.947955 (no unit)
whole-atom sum                          11.000000 (no unit)
Be 2s energy                            -0.20574 hartree
Be lowest p energy                      -0.07718 hartree
Be sum for two 2s electrons             2.000000 (no unit)
sphere radius for smooth waves          2.8394 bohr
smooth Na: lowest s energy              -0.10341 hartree
smooth Na: lowest p energy              -0.02851 hartree
smooth Na: f(3s->3p), no augmentation   0.960099 (no unit)
smooth Na: sum, no augmentation         1.033463 (no unit)
smooth Na: nonlocal term                0.033463 (no unit)
smooth Na: sum with v_s in both channels 1.000000 (no unit)
PAW dipole augmentation 3s-3p           -0.010834 bohr
PAW f(3s->3p)                           0.955360 (no unit)
PAW sum, one partial wave per channel   1.050192 (no unit)
verified
```
